# Office hours: the image-charge shift of an interface subband

**Lecturer:** A carrier sits in a semiconductor next to an insulator. It polarises both media, and the polarisation acts back on it. We want the resulting shift of the lowest subband. These are the premises, in SI units:

1. The semiconductor fills $z>0$ with permittivity $\varepsilon_s$, and the insulator fills $z<0$ with permittivity $\varepsilon_i$. Both are absolute permittivities, that is, relative permittivity times $\varepsilon_0$. The media are linear, isotropic and homogeneous, and the plane $z=0$ carries no free charge.
2. The polarisation follows the position of the carrier, with static permittivities.
3. There is one carrier, of charge $q=\pm e$ with $e>0$, and of effective mass $m$ along $z$. Its in-plane and perpendicular kinetic energies are separate terms of the Hamiltonian.
4. The insulator is a hard wall, so the wave function vanishes for $z\le 0$.
5. The lowest subband is described by the Fang–Howard function, with one parameter $b>0$.

## The potential of the polarised interface

**Student:** You are going to put an image charge inside the insulator. There is no charge there.

**Lecturer:** Correct, and the image is used to describe the potential in $z>0$ alone. Put the carrier at height $d$ on the axis $\rho=0$, and define

$$R_\mp=\sqrt{\rho^2+(z\mp d)^2}.$$

Try

$$\phi_{z>0}=\frac{1}{4\pi\varepsilon_s}\left(\frac{q}{R_-}+\frac{q'}{R_+}\right),\qquad \phi_{z<0}=\frac{1}{4\pi\varepsilon_i}\frac{q''}{R_-}.$$

The term with $q'$ is singular at $z=-d$, outside the region where it is used. The term with $q''$ is singular at $z=+d$, again outside its region. So the trial potential has the carrier as its one source in $z>0$ and no source in $z<0$.

**Student:** A guess with two free numbers has to satisfy conditions at every point of a plane.

**Lecturer:** There are two conditions: $\phi$ is continuous, and so is the normal displacement $-\varepsilon\,\partial\phi/\partial z$, because the plane has no free charge. At $z=0$ both distances equal $R=\sqrt{\rho^2+d^2}$, and

$$\left.\frac{\partial}{\partial z}\frac1{R_-}\right|_{0}=\frac{d}{R^3},\qquad \left.\frac{\partial}{\partial z}\frac1{R_+}\right|_{0}=-\frac{d}{R^3}.$$

The dependence on $\rho$ is a common factor in each condition and cancels. What remains is

$$\frac{q+q'}{\varepsilon_s}=\frac{q''}{\varepsilon_i},\qquad q-q'=q''.$$

Insert the second equation into the first: $\varepsilon_i(q+q')=\varepsilon_s(q-q')$. Hence

$$q'=\kappa q,\qquad \kappa=\frac{\varepsilon_s-\varepsilon_i}{\varepsilon_s+\varepsilon_i}.$$

The trial potential also vanishes at infinity. By the uniqueness theorem of electrostatics, it is the solution.

**Student:** I learned that images attract. Yours has the same sign as the carrier when $\varepsilon_s>\varepsilon_i$.

**Lecturer:** You learned the case of a conductor. Let $\varepsilon_i\to\infty$ at fixed $\varepsilon_s$: then $\kappa\to-1$ and the image has the opposite sign. For $\varepsilon_s>\varepsilon_i$ we have $\kappa>0$, and the image repels. For equal permittivities $\kappa=0$, and there is no image.

## From potential to energy

**Student:** Then the energy follows at once. The image is a distance $2d$ from the carrier, so the energy is $qq'/(4\pi\varepsilon_s\cdot 2d)$.

**Lecturer:** That would be the energy of two independent charges. The image is proportional to the carrier's own charge, so we have to compute the work of building up that charge. Let the charge have grown to $\lambda q$, with $0\le\lambda\le1$. By linearity the induced potential at the carrier is then

$$\phi_{\rm ind}(\lambda)=\frac{\lambda\kappa q}{4\pi\varepsilon_s\,(2d)}.$$

Adding $q\,d\lambda$ costs $\phi_{\rm ind}(\lambda)\,q\,d\lambda$. The total is

$$V_{\rm im}(d)=\frac{\kappa q^2}{8\pi\varepsilon_s d}\int_0^1\lambda\,d\lambda=\frac{\kappa q^2}{16\pi\varepsilon_s d}.$$

The integral supplies the factor $1/2$ that your expression lacks.

**Student:** You left out the direct term $q/R_-$, which is infinite at the carrier.

**Lecturer:** Replace the point by a uniformly charged spherical shell of fixed radius smaller than $d$. Outside itself the shell acts as a point charge, so the image is unchanged. The direct term now costs a finite energy that does not depend on $d$. It is the same deep in the semiconductor, and we include it in the bulk band edge from which energies are measured. The image potential is harmonic inside the shell, so its average over the shell equals its value at the centre. The expression for $V_{\rm im}$ therefore holds for any such radius.

**Student:** I would like a check of the half that does not use charging.

**Lecturer:** Take the force. The field of the image at the carrier gives

$$F_{\rm im}=\frac{q\,q'}{4\pi\varepsilon_s(2d)^2}=\frac{\kappa q^2}{16\pi\varepsilon_s d^2}.$$

The derivative of our energy gives $-dV_{\rm im}/dd=\kappa q^2/(16\pi\varepsilon_s d^2)$, the same force. Your expression would give twice that. Since $q^2=e^2$, electrons and holes have the same image energy. Writing $z$ for the height of the carrier from now on,

$$V_{\rm im}(z)=\frac{\varepsilon_s-\varepsilon_i}{\varepsilon_s+\varepsilon_i}\,\frac{e^2}{16\pi\varepsilon_s z}.$$

## From energy to subband shift

**Student:** A subband state is a plane wave along the interface. Its charge is spread over the whole plane, so why do you use the image of a point?

**Lecturer:** Because of premise 2. The polarisation follows the position of the carrier, not its probability density. Each position then has its own energy $V_{\rm im}(z)$, and in the Hamiltonian $z$ becomes the position operator.

**Student:** Does the shift depend on the in-plane momentum?

**Lecturer:** No. The interface looks the same from every point along it, so $V_{\rm im}$ contains $z$ alone. By premise 3 the state is a product of an in-plane plane wave and a function $\zeta(z)$, and the equation for $\zeta$ contains no in-plane momentum. The subband shifts rigidly.

For $\zeta$ we take the Fang–Howard function

$$\zeta(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2}\quad(z>0).$$

The averages we need follow from $\int_0^\infty z^n e^{-bz}dz=n!/b^{n+1}$. The norm is $\frac{b^3}{2}\cdot\frac{2}{b^3}=1$.

**Student:** But $V_{\rm im}$ diverges at the interface. Its average could be infinite.

**Lecturer:** The density vanishes there as $z^2$, so the integrand vanishes as $z$:

$$\left\langle\frac1z\right\rangle=\frac{b^3}{2}\int_0^\infty z\,e^{-bz}dz=\frac{b^3}{2}\cdot\frac1{b^2}=\frac b2.$$

**Student:** I could have put the mean distance into $V_{\rm im}$ and saved the integral.

**Lecturer:** The mean distance is $\langle z\rangle=\frac{b^3}{2}\cdot\frac{6}{b^4}=\frac3b$, and its inverse is $b/3$. Your shortcut gives two thirds of the average we need. With the correct average, the shift at fixed $b$ is

$$\boxed{\;\Delta E=\langle V_{\rm im}\rangle=\frac{\varepsilon_s-\varepsilon_i}{\varepsilon_s+\varepsilon_i}\;\frac{e^2 b}{32\pi\varepsilon_s}\;}$$

It is upward for $\varepsilon_s>\varepsilon_i$ and downward for $\varepsilon_s<\varepsilon_i$. No rule for finding $b$ has been used, so the formula also accepts a $b$ from a self-consistent calculation.

## Does the wave function get a say?

**Student:** That is my last objection. You fixed $b$ without the image potential and then switched it on. A repelled carrier would move away.

**Lecturer:** It does, so let us bound the effect. We need a rule for $b$, and we add a premise: a uniform field of magnitude $F$, from fixed external charges, presses the carrier against the wall with potential energy $eFz$.

**Student:** Why does this term have no factor $1/2$?

**Lecturer:** The external charges are fixed, so their potential does not grow with $\lambda$. The charging integral is then $\int_0^1 d\lambda=1$.

For the kinetic energy, $\zeta'=\sqrt{b^3/2}\,(1-bz/2)\,e^{-bz/2}$, and

$$\int_0^\infty \zeta'^2dz=\frac{b^3}{2}\left(\frac1b-\frac1b+\frac1{2b}\right)=\frac{b^2}{4}.$$

Multiplying by $\hbar^2/2m$ and adding $eF\langle z\rangle$ gives the energy without the image,

$$E_0(b)=\frac{\hbar^2b^2}{8m}+\frac{3eF}{b}.$$

Setting $dE_0/db=\hbar^2b/(4m)-3eF/b^2$ to zero yields

$$b_0^3=\frac{12\,m\,eF}{\hbar^2}.$$

The second derivative $\hbar^2/(4m)+6eF/b^3$ is positive for all $b>0$, so this is the minimum. With the image the energy is

$$E_1(b)=E_0(b)+Ab,\qquad A=\frac{\kappa e^2}{32\pi\varepsilon_s}.$$

The added term is linear in $b$ and leaves the second derivative unchanged. Let $b_1$ be the new minimum.

**Student:** Now you have to solve a cubic equation.

**Lecturer:** Not for the upper bound. Since $b_1$ minimises $E_1$,

$$E_1(b_1)\le E_1(b_0)=E_0(b_0)+Ab_0.$$

Since $b_0$ minimises $E_0$,

$$E_1(b_1)=E_0(b_1)+Ab_1\ge E_0(b_0)+Ab_1.$$

Subtract $E_0(b_0)$ from both. The shift with a readjusted wave function, $\Delta E_{\rm opt}=E_1(b_1)-E_0(b_0)$, obeys

$$Ab_1\le\Delta E_{\rm opt}\le Ab_0.$$

The upper bound is the boxed formula at $b=b_0$.

**Student:** And how far is $b_1$ from $b_0$?

**Lecturer:** Here we do need the cubic. Put $b=xb_0$ and $T=\hbar^2b_0^2/(8m)$. The equation for $b_0$ gives $3eF/b_0=2T$, so

$$E_1=T\left(x^2+\frac2x+\alpha x\right),\qquad \alpha=\frac{Ab_0}{T}.$$

At $\alpha=0$ the minimum is at $x=1$, with energy $3T$. In general the derivative vanishes when

$$x^2(2x+\alpha)=2.$$

For $\alpha>0$ the left side grows with $x$ and exceeds 2 at $x=1$. The root $x_1=b_1/b_0$ is therefore below 1, and the mean distance $3/b_1$ exceeds $3/b_0$: the carrier moves away, as you said. As $\alpha\to0$ the root tends to 1, and the two bounds merge. The boxed formula at $b_0$ is thus the variational shift to first order in the image potential.

## Numbers for Ge/GeO₂

**Student:** Then give me one case from start to finish.

**Lecturer:** Take Ge at $z>0$ and GeO₂ at $z<0$. For Ge the compiled static dielectric constant is 16.2 (300 K, Ioffe Institute). The rest are assumed parameters of a model: a relative permittivity of 6 for the oxide, an effective mass of 0.2 free-electron masses along $z$, and a field of 0.01 V/nm in the semiconductor.

- The image factor is $\kappa=$ 0.459. It is positive, so the shift is upward.
- The field and the mass give $b_0=$ 0.680 nm⁻¹, and a mean distance $3/b_0=$ 4.41 nm.
- Without the image, the subband energy is $3T=$ 66.1 meV.
- The boxed formula gives $\Delta E=$ 3.47 meV, which is 5.3 percent of that energy.

**Student:** And if the wave function readjusts?

**Lecturer:** The cubic has the root $x_1=$ 0.974. The lower bound $Ab_1$ is 3.38 meV, and the readjusted shift is $\Delta E_{\rm opt}=$ 3.43 meV. It lies between the two bounds. In this model the image charge raises the lowest subband by 3.47 meV at fixed $b_0$ and by 3.43 meV with $b$ readjusted.